# Why an attractive tail need not hold infinitely many vibrational levels

Take a particle of mass $\mu$ outside a hard wall at $R_0$, with the attractive potential $V=-C_2/R^2$ everywhere beyond the wall. The attraction has no outer edge. How many levels does it bind?

In Hartree atomic units ($\hbar=1$), with $g=2\mu C_2$ and no rotation, the radial function $u(R)$ at zero energy obeys

$$u''=-\frac{g}{R^2}\,u .$$

Trying $u=R^p$ gives $p(p-1)+g=0$, so

$$p_\pm=\tfrac12\pm\sqrt{\tfrac14-g}.$$

For $0<g<1/4$ both powers are real. The solution that vanishes at the wall is

$$u=(R/R_0)^{p_+}-(R/R_0)^{p_-},$$

which is positive for every $R>R_0$. This excludes a bound state. If there were one, the lowest would have a function $\phi$ without nodes, which we take positive, and an energy $-\varepsilon<0$, so that $\phi''=(2\mu\varepsilon-g/R^2)\phi$. Then

$$(u\phi'-\phi u')'=u\phi''-\phi u''=2\mu\varepsilon\,u\phi>0 .$$

Integrate from $R_0$ to infinity. The left side gives zero, because $u$ and $\phi$ both vanish at the wall and $\phi$ decays exponentially at large $R$. The right side is positive. The contradiction shows that this endless attraction binds no level at all.

## The belief and its appeal

The belief is that every attractive tail supports infinitely many vibrational levels, crowding towards the dissociation limit. It has good credentials. The hydrogen atom behaves this way. In a tail $-C_n/R^n$, a level bound by $\varepsilon$ has its outer turning point near $(C_n/\varepsilon)^{1/n}$, which moves out without limit as $\varepsilon\to0$. There seems to be always more room for one more oscillation.

Room alone is not enough. The local wavelength also grows as the potential weakens, and the question is whether further half-waves fit into the growing region. Semiclassically, their number in the tail beyond $R_1$, at zero energy, is

$$\frac1\pi\int_{R_1}^{\infty}\sqrt{2\mu C_n}\,R^{-n/2}\,dR .$$

For $n>2$ this is finite, equal to $\dfrac{2\sqrt{2\mu C_n}}{\pi(n-2)}R_1^{-(n-2)/2}$. For $n\le2$ it diverges. The estimate points to $n=2$ as the border, but it is wrong on the border itself: it promises infinitely many levels for any $g>0$, and we have just found none for $g<1/4$. For $g=0.24$, the action between $R_0=1$ bohr and $4.9\times10^8$ bohr, divided by $\pi$, is 3.12, yet the computed zero-energy solution has no node there. A firmer argument is needed.

## Counting nodes on a logarithmic scale

Consider one potential curve with reduced mass $\mu$, energy measured from its own dissociation limit, and a core that is repulsive at short range. The radial equation is

$$u''=\left[2\mu(V-E)+\frac{J(J+1)}{R^2}\right]u .$$

Start its solution correctly at the inner end. As $E$ rises, the wavelength shortens and the nodes move inwards; each time $E$ passes a level, one new node enters from infinity. The number of nodes at energy $E$ is therefore the number of levels below $E$. At $E=0$ it is the number of all bound levels.

Now set $R=e^s$ and $u=e^{s/2}w(s)$. Since $d/dR=e^{-s}\,d/ds$,

$$\frac{du}{dR}=e^{-s/2}\left(w'+\tfrac12w\right),\qquad
\frac{d^2u}{dR^2}=e^{-3s/2}\left(w''-\tfrac14w\right),$$

where primes on $w$ mean $d/ds$. The terms in $w'$ have cancelled, which is the purpose of the factor $e^{s/2}$. Multiplying the radial equation by $e^{3s/2}$ and using $J(J+1)+\tfrac14=(J+\tfrac12)^2$ gives

$$w''=\left[(J+\tfrac12)^2+2\mu R^2(V-E)\right]w .$$

At $E=0$ the tail contributes $-2\mu C_nR^{2-n}$ to the bracket. There are three cases.

If $n>2$, this contribution dies out and the positive constant wins. For $J=0$ the bracket is positive beyond

$$R_q=(8\mu C_n)^{1/(n-2)},$$

where $2\mu C_nR^{2-n}$ has fallen to $1/4$. Beyond $R_q$ there is at most one node. Between two successive nodes $w$ could be taken positive; then $w''>0$, so the curve would be convex, and a convex curve that vanishes at both ends cannot be positive between them. Inside $R_q$ the interval is finite, the core is repulsive, and the number of nodes is finite. Hence the number of levels is finite. Rotation makes the bracket larger and cannot change this.

If $n<2$, the tail term grows with $R$. Beyond some radius the bracket is below $-q^2$ for a fixed $q>0$, and $w$ oscillates at least as fast as $\sin qs$. The nodes never end, and the levels are infinite in number.

If $n=2$, the bracket is the constant $(J+\tfrac12)^2-g$. The series is infinite for $g>(J+\tfrac12)^2$, and otherwise finite. In the infinite case with $J=0$, write $\tau=\sqrt{g-1/4}$ and $\gamma=\sqrt{2\mu\varepsilon}$. The decaying solution depends on $R$ through $\gamma R$ alone, and for small $\gamma R$ it behaves as $\sqrt{\gamma R}\,\sin[\tau\ln(\gamma R)+\text{const}]$. It must vanish at the wall, so from one level to the next $\tau\ln\gamma$ falls by $\pi$. Since $\varepsilon\propto\gamma^2$,

$$\frac{E_{v+1}}{E_v}\to e^{-2\pi/\tau}.$$

For $g=4.25$, $\tau=2$ and the predicted ratio is 0.0432; the computed ratio of levels $v=3$ and $v=2$ agrees to that accuracy.

## How many levels, by WKB

Let

$$K=\frac1\pi\int_{V<0}\sqrt{-2\mu V}\,dR .$$

The usual WKB rule, with a phase of $\pi/4$ from each turning point, places level $v$ at $E=0$ when $K=v+\tfrac12$. With $v=0,1,2,\dots$ the plain count is $\lfloor K+\tfrac12\rfloor$, where the brackets mean rounding down.

The weak point is the outer end. WKB requires the local wavelength to change little over its own length, that is, $|d(1/p)/dR|\ll1$ with $p=\sqrt{-2\mu V}$. In the tail $1/p\propto R^{n/2}$, whose derivative grows as $R^{n/2-1}$ for $n>2$. At zero energy the approximation fails far out.

There the equation can be solved without it. Take $J=0$ and $n>2$, and define

$$\nu=\frac1{n-2},\qquad z=2\nu\sqrt{2\mu C_n}\,R^{-(n-2)/2}.$$

Because $d/ds=-\frac{1}{2\nu}\,z\,d/dz$, the equation for $w$ in the tail becomes

$$\left(z\frac{d}{dz}\right)^2w=(\nu^2-z^2)\,w ,$$

which is Bessel's equation of order $\nu$. As $R\to\infty$, $z\to0$ and $J_\nu(z)\propto z^\nu\propto R^{-1/2}$, so $u=\sqrt R\,J_\nu$ tends to a constant. The other solution makes $u$ grow as $R$. A new node arrives from infinity when the coefficient of the growing part changes sign, so a new level appears when $u=\sqrt R\,J_\nu(z)$.

Further in, where $z$ is large but the tail still describes $V$, $J_\nu(z)$ is proportional to $\cos(z-\nu\pi/2-\pi/4)$ apart from a slow amplitude. Coming from the inner turning point, WKB gives

$$\sin\left(\int p\,dR+\frac\pi4\right)=\cos\left(\pi K-z-\frac\pi4\right),$$

because $z$ equals the action still to come, $\int_R^\infty p\,dR$. The two cosines agree up to a sign if $\pi K-\pi/4=\nu\pi/2+\pi/4+j\pi$ with an integer $j$. The thresholds are

$$K=j+\frac12+\frac{1}{2(n-2)},\qquad j=0,1,2,\dots$$

and between thresholds the number of levels is

$$N=\left\lfloor K+\frac12-\frac1{2(n-2)}\right\rfloor .$$

Relative to the plain rule the correction is $1/8$ for $n=6$, but $1/2$ for $n=3$.

## A family of wells that can be solved

The matching assumed a semiclassical interior. It can be checked on the wells

$$V=\frac{D}{n-2}\left[n\,x^{-(2n-2)}-(2n-2)\,x^{-n}\right],\qquad x=\frac R{R_e},$$

which have depth $D$ at $R_e$. Put $\alpha=n-2$, $k=\sqrt{2\mu D}\,R_e$ and now $s=\ln x$, a harmless shift of origin. At $E=0$,

$$w''=\left[(J+\tfrac12)^2+Ae^{-2\alpha s}-Be^{-\alpha s}\right]w,\quad A=\frac{nk^2}\alpha,\quad B=\frac{(2n-2)k^2}\alpha .$$

This is the equation of a Morse oscillator. With $y=(2\sqrt A/\alpha)e^{-\alpha s}$ and $\theta=y\,d/dy$, we have $d/ds=-\alpha\theta$, and division by $\alpha^2$ gives

$$\theta^2w=\left(\lambda^2+\frac{y^2}4-\kappa y\right)w,\qquad \lambda=\frac{J+1/2}{n-2},\quad \kappa=\frac{B}{2\alpha\sqrt A}. \tag{1}$$

Write $w=y^\lambda e^{-y/2}f$. Each $\theta$ acting on $w$ becomes $\theta+\lambda-y/2$ acting on $f$. Squaring this, cancelling $\lambda^2+y^2/4$ and dividing by $y$ leaves

$$y f''+(2\lambda+1-y)f'+(\kappa-\lambda-\tfrac12)f=0 ,$$

with primes now meaning $d/dy$. A series $f=\sum c_my^m$ requires

$$(m+1)(m+2\lambda+1)\,c_{m+1}=(m+\lambda+\tfrac12-\kappa)\,c_m .$$

If it does not end, $f$ grows like $e^y$ apart from powers, and $w$ diverges at the wall, where $y\to\infty$. It ends when

$$\kappa=j+\tfrac12+\lambda. \tag{2}$$

The factor $y^\lambda$ selects the solution without the growing part at large $R$, so (2) gives the thresholds.

It remains to identify $\kappa$. Since $p\,dR=\sqrt{-2\mu R^2V}\,ds$,

$$K=\frac1\pi\int_0^{4\kappa}\sqrt{\kappa y-\frac{y^2}4}\;\frac{dy}y
=\frac1\pi\int_0^{\pi/2}4\kappa\cos^2\vartheta\,d\vartheta=\kappa ,$$

with the substitution $y=4\kappa\sin^2\vartheta$. Inserting $A$ and $B$,

$$K=\frac{k(n-1)}{(n-2)^{3/2}\sqrt n}.$$

Raising $D$ lowers the kinetic term in $H/D$ and leaves $V/D$ fixed, so levels enter one by one and none leave. Hence

$$N_J=\max\left(0,\left\lfloor K+\frac12-\frac{J+1/2}{n-2}\right\rfloor\right)$$

between thresholds. For $J=0$ this is the corrected WKB count, which is therefore exact for this family. For other cores it remains an approximation. For a 12-6 well, node counting confirmed the thresholds $j=5$, 10 and 20 to within 0.05 in $K$.

## The numbers

Choose $\mu=10000\,m_e$, $D=0.002$ hartree and $R_e=6$ bohr, round parameters for no particular molecule. Then $k=6\sqrt{40}=37.95$. For the tail $n=6$,

$$K=\frac{5\times37.95}{8\sqrt6}=9.68,\qquad N=\lfloor9.68+0.5-0.125\rfloor=10 .$$

Direct node counting and diagonalization on an ordinary grid in $R$ both give 10. Nine of the nodes lie inside $R_q=65.7$ bohr, and the single node allowed outside accounts for the tenth level. That level is barely bound, by $3.8\times10^{-9}$ hartree (25 MHz), because $K$ exceeds its threshold, 9.625, by only 0.06.

For $n=3$, $K=43.82$. The plain rule gives $\lfloor44.32\rfloor=44$, the corrected rule 43, and the node count is 43. Even this long tail has a last level.

Rotation removes levels. The $n=6$ well has 10 bound levels at $J=0$, 5 at $J=20$, 1 at $J=36$ and none at $J=37$. A level raised above $E=0$ may survive for a while behind the centrifugal barrier, but it can tunnel out. It is a predissociating resonance and does not belong in this count.

## Where the belief holds: ion pairs

Two fragments with charges $+1$ and $-1$ attract as $-1/R$, so $n=1$ and the series is infinite. A solvable model is

$$V=-\frac1R+\frac b{R^2},\qquad b>0 .$$

For $J=0$ and $E=-\varepsilon$, let $y=2\gamma R$ with $\gamma=\sqrt{2\mu\varepsilon}$, and $u=\sqrt y\,w$. The logarithmic transformation gives

$$\theta^2w=\left(S^2+\frac{y^2}4-\eta y\right)w,\quad S=\sqrt{\tfrac14+2\mu b},\quad \eta=\frac\mu\gamma=\sqrt{\frac{\mu}{2\varepsilon}} .$$

This is equation (1) with $\lambda\to S$ and $\kappa\to\eta$. Here $y\to0$ is the inner end and $y\to\infty$ the outer one, and the acceptable solution again behaves as $y^S$ at the first and decays at the second. Condition (2) becomes $\eta=v+\tfrac12+S$, or

$$E_v=-\frac{\mu}{2\left(v+\frac12+S\right)^2},\qquad v=0,1,2,\dots$$

This is a heavy Rydberg series: the hydrogen formula with a nuclear reduced mass and a large shift $S$. Nothing stops $v$. The number of levels bound by more than $\varepsilon$ is $\sqrt{\mu/(2\varepsilon)}-S-\tfrac12$, rounded up.

With the same $\mu$ and $b=3$ hartree bohr$^2$, the minimum is again at 6 bohr and $S=244.95$. The first spacing is $6.7\times10^{-4}$ hartree (148 cm$^{-1}$). For $\varepsilon=10^{-3}$ hartree the count is $2236.07-245.45=1990.62$, rounded up to 1991. The two wells compare as follows. The neutral column comes from node counting. The ion-pair column comes from the formula, which node counting confirmed at $\varepsilon=10^{-2}$, $10^{-3}$ and $10^{-4}$ hartree.

| Bound by more than (hartree) | Neutral, $n=6$ | Ion pair |
|---|---:|---:|
| $10^{-3}$ | 2 | 1991 |
| $10^{-4}$ | 6 | 6826 |
| $10^{-6}$ | 9 | 70466 |
| $10^{-8}$ | 9 | 706862 |
| $10^{-10}$ | 10 | 7070823 |
| $10^{-12}$ | 10 | 70710433 |

The ion-pair well is also much deeper, 0.083 against 0.002 hartree, so the first row alone would prove little. What matters is the trend down the columns: one stops at 10, while the other follows $\sqrt{\mu/(2\varepsilon)}$ less a fixed offset, so that its growth for a hundredfold fall of $\varepsilon$ approaches tenfold (10.3 from $10^{-4}$ to $10^{-6}$ hartree, 10.03 from $10^{-6}$ to $10^{-8}$). Replacing $b/R^2$ by the steeper core $R_e^7/(8R^8)$, which keeps the minimum at 6 bohr, gave 2037 and 6872 nodes at $\varepsilon=10^{-3}$ and $10^{-4}$ hartree. At both energies the count is $\sqrt{\mu/(2\varepsilon)}$ less about 199 instead of about 245, so over this range the core changes only the offset.

One condition belongs to the infinite series. The ion-pair limit lies above the limit of the neutral atoms by the ionization energy of one minus the electron affinity of the other, when that difference is positive. Levels above the neutral limit can then predissociate through coupling to the neutral channel, and they appear as resonances with finite widths. The infinite count of truly bound states holds for the ion-pair curve taken alone.

## Output of the numerical check

The Python program itself is not reproduced here. It printed:

```
reduced mass = 10000 m_e = 5.4858 u
neutral wells: D = 0.002 hartree, Re = 6.0 bohr
n=6: C_n = 233.280 hartree bohr^6, K = 9.6825
  counts: plain WKB 10, corrected WKB 10, nodes 10
  R_q = 65.727 bohr, nodes inside R_q: 9
n=4: C_n = 7.776 hartree bohr^4, K = 20.1246
  counts: plain WKB 20, corrected WKB 20, nodes 20
  R_q = 788.72 bohr, nodes inside R_q: 20
n=3: C_n = 1.728 hartree bohr^3, K = 43.8178
  counts: plain WKB 44, corrected WKB 43, nodes 43
  R_q = 1.3824e+05 bohr, nodes inside R_q: 43
12-6 well: thresholds j=5,10,20 agree within 0.05 in K
n=6 levels from diagonalization on an R grid: 10
n=6 lowest level v=0: binding 0.001723 hartree
n=6 last level v=9: binding 3.829e-09 hartree = 25.2 MHz
n=6, J=0: bound levels 10
n=6, J=4: bound levels 9
n=6, J=10: bound levels 7
n=6, J=20: bound levels 5
n=6, J=36: bound levels 1
n=6, J=37: bound levels 0
n=2, g=0.24: nodes from 1 to 4.852e+08 bohr: 0; plain action/pi = 3.119
n=2, g=4.25: E3/E2 = 0.043212, predicted limit 0.043214
ion pair: b = 3.0 hartree bohr^2, minimum at 6.0 bohr, depth 0.083333 hartree
ion pair: S = 244.9495, E_0 = -0.082994 hartree
ion pair: E_1-E_0 = 6.7215e-04 hartree = 147.52 cm^-1
ion pair, eps=1e-02 hartree: nodes 462; steep core: nodes 509, offset 198.11
ion pair, eps=1e-03 hartree: nodes 1991; steep core: nodes 2037, offset 199.07
ion pair, eps=1e-04 hartree: nodes 6826; steep core: nodes 6872, offset 199.07
levels bound by more than eps: neutral n=6 | ion pair (formula)
  eps=1e-03 hartree: 2 | 1991
  eps=1e-04 hartree: 6 | 6826
  eps=1e-05 hartree: 8 | 22116
  eps=1e-06 hartree: 9 | 70466
  eps=1e-08 hartree: 9 | 706862
  eps=1e-10 hartree: 10 | 7070823
  eps=1e-12 hartree: 10 | 70710433
all tests passed
```
